# Why LO–TO splitting vanishes linearly in a polar monolayer: a numerical check

```python
"""
Result under test: LO-TO splitting of a polar monolayer and of a cubic crystal.
  monolayer: w_LO^2 = w_TO^2 + S q/(1 + r q),  S = e^2 Z^2/(2 eps0 A mu)
  bulk:      w_LO^2 = w_TO^2 + e^2 Z^2/(eps0 eps_inf Omega mu)
q: in-plane wavevector, Z: Born charge, A: cell area, Omega: cell volume,
mu: reduced mass, r = chi/2, chi: electronic sheet polarizability (a length).
Lattice tests: Gaussian units, square or simple cubic lattice of constant 1.
Example: rough InP-like parameters; the monolayer is an idealized double layer.
"""
import numpy as np
from mpmath import zeta
from scipy import constants as const
from scipy.linalg import eigh, solve_banded


# ---------- direct sums of dipole fields over a square lattice plane ----------
def plane_sums(q, height, radius):
    """Field per dipole for L (x) and T (y) waves with q along x.
    A smooth flat-topped cutoff is used; its error is small if q*radius >> 1."""
    m = np.arange(0, 2 * radius + 1, dtype=float)
    x2, y2 = m[:, None] ** 2, m[None, :] ** 2
    copies = np.where(m == 0, 1.0, 2.0)
    r2 = x2 + y2 + height ** 2
    if height == 0:
        r2[0, 0] = np.inf                      # no self-field
    weight = (copies * np.cos(q * m))[:, None] * copies[None, :]
    weight = weight * np.exp(-((x2 + y2) / radius ** 2) ** 2) * r2 ** -1.5
    return np.array([np.sum(weight * (3 * x2 / r2 - 1)),
                     np.sum(weight * (3 * y2 / r2 - 1))])


q1 = 0.05
sheet_1 = plane_sums(q1, 0, 400)
sheet_2 = plane_sums(2 * q1, 0, 400)
gap_1 = (sheet_1[1] - sheet_1[0]) / q1
gap_2 = (sheet_2[1] - sheet_2[0]) / (2 * q1)
cusp = 2 * gap_1 - gap_2                       # removes the analytic q^2 term
assert abs(cusp / (2 * np.pi) - 1) < 2e-3
sheet_small = plane_sums(q1, 0, 300)
cutoff_shift = abs((sheet_small[1] - sheet_small[0]) / q1 / gap_1 - 1)
assert cutoff_shift < 1e-3

# Common q=0 limit: half the absolutely convergent sum of 1/r^3.
beta = 4 ** -1.5 * (zeta(1.5, 0.25) - zeta(1.5, 0.75))
F0 = float(2 * zeta(1.5) * beta)
F0_from_T = (4 * sheet_1[1] - sheet_2[1]) / 3
F0_from_L = (4 * (sheet_1[0] + 2 * np.pi * q1)
             - (sheet_2[0] + 4 * np.pi * q1)) / 3
assert abs(F0_from_T / F0 - 1) < 2e-3
assert abs(F0_from_L / F0 - 1) < 2e-3

# Field of one plane at another: exponential decay for L, none for T.
far_plane = plane_sums(0.3, 3, 200)
assert abs(far_plane[0] / (-2 * np.pi * 0.3 * np.exp(-0.9)) - 1) < 2e-3
assert abs(far_plane[1]) < 2e-3


def bulk_sums(q):
    total = plane_sums(q, 0, 200)
    for n in range(1, 61):
        total = total + 2 * plane_sums(q, n, 200)
    return total


bulk_limit = (4 * bulk_sums(0.3) - bulk_sums(0.6)) / 3
assert abs(bulk_limit[1] / (4 * np.pi / 3) - 1) < 1e-2
assert abs((bulk_limit[1] - bulk_limit[0]) / (4 * np.pi) - 1) < 5e-3


# ---------- polarizable ions: eliminate the massless electronic dipole ----------
def ion_stiffness(field_sum, bare_charge, alpha, spring=20.0):
    hessian = np.array([
        [spring - field_sum * bare_charge ** 2, -field_sum * bare_charge],
        [-field_sum * bare_charge, 1 / alpha - field_sum]])
    return 1 / np.linalg.inv(hessian)[0, 0]


alpha_site = 0.15
micro = (ion_stiffness(sheet_1[0], 1.0, alpha_site)
         - ion_stiffness(sheet_1[1], 1.0, alpha_site))
born = 1 / (1 - alpha_site * F0)
r_lattice = 2 * np.pi * alpha_site * born
unscreened = 2 * np.pi * born ** 2 * q1
screened = unscreened / (1 + r_lattice * q1)
assert abs(micro / screened - 1) < 0.015
assert abs(micro / unscreened - 1) > 0.08      # screening is really needed

alpha_bulk = 0.10
micro_bulk = (ion_stiffness(bulk_limit[0], 1.0, alpha_bulk)
              - ion_stiffness(bulk_limit[1], 1.0, alpha_bulk))
born_bulk = 1 / (1 - alpha_bulk * 4 * np.pi / 3)
eps_lattice = 1 + 4 * np.pi * alpha_bulk * born_bulk
macro_bulk = 4 * np.pi * born_bulk ** 2 / eps_lattice
assert abs(micro_bulk / macro_bulk - 1) < 0.015

# ---------- rough InP-like example, SI inside, meV and nm outside ----------
nm = 1e-9
mass_In, mass_P = 114.818, 30.974              # atomic mass units
a_cubic, Z, eps_inf, E_TO = 0.587, 2.5, 9.6, 38.0
mu = mass_In * mass_P / (mass_In + mass_P) * const.atomic_mass
volume = a_cubic ** 3 / 4                      # nm^3, one In-P pair
area = np.sqrt(3) / 4 * a_cubic ** 2           # nm^2, (111) double layer
d = volume / area                              # nm, double-layer spacing
chi = d * (eps_inf - 1)
r = chi / 2
meV2 = (const.hbar / const.e * 1e3) ** 2       # converts s^-2 to meV^2
S = meV2 * (const.e * Z) ** 2 / (2 * const.epsilon_0 * area * nm ** 3 * mu)
bulk_split2 = meV2 * (const.e * Z) ** 2 / (
    const.epsilon_0 * eps_inf * volume * nm ** 3 * mu)
E_LO_bulk = np.sqrt(E_TO ** 2 + bulk_split2)
slope = S / (2 * E_TO)                         # meV nm
velocity = slope * 1e-3 * const.e * nm / const.hbar / 1e3   # km/s


def environment(q, eps_below=1.0, eps_above=1.0, gate=np.inf):
    return 2 / (eps_below + eps_above / np.tanh(q * gate))


def E_LO(q, W=1.0):
    return np.sqrt(E_TO ** 2 + S * q * W / (1 + r * q * W))


assert abs((E_LO(1e-6) - E_TO) / 1e-6 / slope - 1) < 1e-4


# ---------- finite-volume Poisson equation across the layer ----------
def mean_potential(q, eps_faces, charge, sheet_chi, centre, dz):
    """Potential averaged over a unit sheet charge, in units with eps0 = 1."""
    cells = (eps_faces[:-1] + eps_faces[1:]) / 2
    band = np.zeros((3, len(cells)))
    band[1] = (eps_faces[:-1] + eps_faces[1:]) / dz ** 2 + q ** 2 * cells
    band[1, centre] += q ** 2 * sheet_chi / dz
    band[0, 1:] = -eps_faces[1:-1] / dz ** 2
    band[2, :-1] = -eps_faces[1:-1] / dz ** 2
    return charge @ solve_banded((1, 1), band, charge / dz)


dz = d / 40
n_far = int(100 / dz)
q_test = 0.1
for eps_sub, gate_height in [(1.0, 100.0), (4.0, 100.0), (1.0, 10.0), (4.0, 2.0)]:
    n_top = int(round(gate_height / dz))
    faces = np.ones(n_far + n_top)
    faces[:n_far] = eps_sub
    centre = n_far - 1
    charge = np.zeros(len(faces) - 1)
    charge[centre] = 1.0
    numeric = mean_potential(q_test, faces, charge, chi, centre, dz)
    W = environment(q_test, eps_sub, 1.0, n_top * dz)
    formula = W / (2 * q_test * (1 + r * q_test * W))
    assert abs(numeric / formula - 1) < 1e-4

# A dielectric slab of thickness d in place of the ideal sheet.
faces = np.ones(2 * n_far)
centre = n_far - 1
faces[centre - 19:centre + 21] = eps_inf       # the 40 faces inside the slab
charge = np.zeros(len(faces) - 1)
charge[centre - 20:centre + 21] = 1 / 40
charge[[centre - 20, centre + 20]] = 1 / 80
assert abs(charge.sum() - 1) < 1e-12
slab = mean_potential(q_test, faces, charge, 0.0, centre, dz)
thickness_change = slab * 2 * q_test * (1 + r * q_test) - 1
assert abs(thickness_change) < 0.05


# ---------- films of N layers, in-plane response only ----------
def film_E_LO(q, layers):
    index = np.arange(layers)
    coupling = np.exp(-q * d * np.abs(index[:, None] - index[None, :]))
    top = eigh(coupling, eigvals_only=True,
               subset_by_index=[layers - 1, layers - 1])[0]
    return np.sqrt(E_TO ** 2 + S * q * top / (1 + r * q * top))


for layers in (2, 5, 10):
    film_slope = (film_E_LO(1e-6, layers) - E_TO) / 1e-6
    assert abs(film_slope / (layers * slope) - 1) < 1e-3
thick_film = film_E_LO(0.1, 1000)
assert abs((thick_film ** 2 - E_TO ** 2) / bulk_split2 - 1) < 5e-3

# ---------- surroundings and neglected effects ----------
gate_h = 10.0
gated = [E_LO(q, environment(q, gate=gate_h)) - E_TO for q in (1e-4, 2e-4)]
assert abs(gated[1] / gated[0] - 4) < 0.02     # quadratic, hence zero slope
q_light = E_TO * 1e-3 * const.e / (const.hbar * const.c) * nm
linewidth, TO_width = 0.3, 3.0                 # meV, rough round values
target = (E_TO + linewidth) ** 2 - E_TO ** 2
q_resolved = target / (S - r * target)
assert abs(E_LO(q_resolved) - E_TO - linewidth) < 1e-9
a_plane = a_cubic / np.sqrt(2)
TO_shift = TO_width * np.sin(q_test * a_plane / 2) ** 2
slab_shift = np.sqrt(E_TO ** 2 + (E_LO(q_test) ** 2 - E_TO ** 2)
                     * (1 + thickness_change)) - E_LO(q_test)

print("LATTICE TESTS (lattice constant 1, Gaussian units)")
print(f"sheet: (T-L field sum)/q, q->0 = {cusp:.5f}; 2 pi = {2*np.pi:.5f}")
print(f"relative shift, cutoff radius 300 -> 400 = {cutoff_shift:.1e}")
print(f"sheet q=0 limit from T, L, zeta = {F0_from_T:.4f}, {F0_from_L:.4f}, {F0:.4f}")
print(f"bulk q->0 field sums T, L = {bulk_limit[1]:.4f}, {bulk_limit[0]:.4f}")
print(f"bulk T-L = {bulk_limit[1]-bulk_limit[0]:.4f}; 4 pi = {4*np.pi:.4f}")
print(f"polarizable sheet, lattice/screened law = {micro/screened:.4f}")
print(f"polarizable sheet, lattice/unscreened law = {micro/unscreened:.4f}")
print(f"polarizable bulk, lattice/macroscopic law = {micro_bulk/macro_bulk:.4f}")
print("INP-LIKE EXAMPLE (rough inputs)")
print(f"cubic lattice constant = {a_cubic:.3f} nm; Born charge = {Z:.1f} e")
print(f"eps_inf = {eps_inf:.1f}; TO energy = {E_TO:.1f} meV")
print(f"masses In, P = {mass_In:.3f}, {mass_P:.3f} u")
print(f"reduced mass = {mu/const.atomic_mass:.2f} u")
print(f"cell area = {area:.4f} nm^2; cell volume = {volume:.5f} nm^3")
print(f"layer spacing d = {d:.4f} nm; chi = {chi:.3f} nm; r = {r:.3f} nm")
print(f"S = {S:.1f} meV^2 nm; bulk squared splitting = {bulk_split2:.1f} meV^2")
print(f"bulk LO = {E_LO_bulk:.2f} meV; bulk splitting = {E_LO_bulk-E_TO:.2f} meV")
print(f"monolayer LO slope = {slope:.2f} meV nm = {velocity:.2f} km/s")
for q in (0.001, 0.01, 0.05, 0.1, 0.3):
    print(f"q = {q:.3f} nm^-1: monolayer LO = {E_LO(q):.3f} meV, "
          f"splitting = {E_LO(q)-E_TO:.4f} meV")
for layers in (1, 10, 100, 1000):
    print(f"film of {layers} layers, q = 0.02 nm^-1: "
          f"splitting = {film_E_LO(0.02, layers)-E_TO:.3f} meV")
print(f"film of 1000 layers, q = 0.1 nm^-1: splitting = {thick_film-E_TO:.3f} meV")
print("SURROUNDINGS AND NEGLECTED EFFECTS")
print(f"slope on substrate of permittivity 4 = {slope*environment(1.0, 4.0):.2f} meV nm")
print(f"gate at {gate_h:.0f} nm, q = 0.01 nm^-1: splitting = "
      f"{E_LO(0.01, environment(0.01, gate=gate_h))-E_TO:.4f} meV")
print(f"gated splitting ratio on doubling small q = {gated[1]/gated[0]:.3f}")
print(f"light-cone wavevector = {q_light:.2e} nm^-1")
print(f"electrostatic splitting there = {E_LO(q_light)-E_TO:.5f} meV")
print(f"rough linewidth = {linewidth:.1f} meV, equalled at q = {q_resolved:.4f} nm^-1")
print(f"finite thickness at q = 0.1 nm^-1: field change = {100*thickness_change:.2f} %")
print(f"finite thickness at q = 0.1 nm^-1: LO shift = {slab_shift:.4f} meV")
print(f"rough TO band width = {TO_width:.1f} meV; shift at q = 0.1 nm^-1 = {TO_shift:.4f} meV")
print("OK")
```

It prints:

```
LATTICE TESTS (lattice constant 1, Gaussian units)
sheet: (T-L field sum)/q, q->0 = 6.28252; 2 pi = 6.28319
relative shift, cutoff radius 300 -> 400 = 1.2e-04
sheet q=0 limit from T, L, zeta = 4.5168, 4.5168, 4.5168
bulk q->0 field sums T, L = 4.1892, -8.3785
bulk T-L = 12.5677; 4 pi = 12.5664
polarizable sheet, lattice/screened law = 0.9955
polarizable sheet, lattice/unscreened law = 0.8686
polarizable bulk, lattice/macroscopic law = 1.0001
INP-LIKE EXAMPLE (rough inputs)
cubic lattice constant = 0.587 nm; Born charge = 2.5 e
eps_inf = 9.6; TO energy = 38.0 meV
masses In, P = 114.818, 30.974 u
reduced mass = 24.39 u
cell area = 0.1492 nm^2; cell volume = 0.05057 nm^3
layer spacing d = 0.3389 nm; chi = 2.915 nm; r = 1.457 nm
S = 649.5 meV^2 nm; bulk squared splitting = 399.2 meV^2
bulk LO = 42.93 meV; bulk splitting = 4.93 meV
monolayer LO slope = 8.55 meV nm = 12.98 km/s
q = 0.001 nm^-1: monolayer LO = 38.009 meV, splitting = 0.0085 meV
q = 0.010 nm^-1: monolayer LO = 38.084 meV, splitting = 0.0841 meV
q = 0.050 nm^-1: monolayer LO = 38.396 meV, splitting = 0.3962 meV
q = 0.100 nm^-1: monolayer LO = 38.739 meV, splitting = 0.7387 meV
q = 0.300 nm^-1: monolayer LO = 39.744 meV, splitting = 1.7438 meV
film of 1 layers, q = 0.02 nm^-1: splitting = 0.166 meV
film of 10 layers, q = 0.02 nm^-1: splitting = 1.279 meV
film of 100 layers, q = 0.02 nm^-1: splitting = 3.916 meV
film of 1000 layers, q = 0.02 nm^-1: splitting = 4.871 meV
film of 1000 layers, q = 0.1 nm^-1: splitting = 4.929 meV
SURROUNDINGS AND NEGLECTED EFFECTS
slope on substrate of permittivity 4 = 3.42 meV nm
gate at 10 nm, q = 0.01 nm^-1: splitting = 0.0154 meV
gated splitting ratio on doubling small q = 3.996
light-cone wavevector = 1.93e-04 nm^-1
electrostatic splitting there = 0.00165 meV
rough linewidth = 0.3 meV, equalled at q = 0.0372 nm^-1
finite thickness at q = 0.1 nm^-1: field change = -1.41 %
finite thickness at q = 0.1 nm^-1: LO shift = -0.0103 meV
rough TO band width = 3.0 meV; shift at q = 0.1 nm^-1 = 0.0013 meV
OK
```
